# Why parallel channels bend lifetime plots down and sequential steps bend them up: a numerical check

```python
"""
RESULT UNDER TEST
Thermally activated processes with rates k_i = nu*exp(-(H_i - p_i*E)/kT):
  parallel (first event kills):  (ln mean life)'' = -Var(gamma) <= 0
  sequence (all steps, in turn): (ln mean life)'' = +Var(gamma) >= 0
E: applied field (MV/cm); H: zero-field enthalpy (eV); p: effective dipole
(e nm); gamma = p/kT: field acceleration (cm/MV); primes: d/dE.
The variance is weighted by the share of failures (parallel) or by the share
of time spent in each step (sequence). Lifetimes are in seconds.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import exprel, gamma as gamma_function, logsumexp

TEMPERATURE = 400.0
KT = const.k * TEMPERATURE / const.e                  # eV
DIPOLE_UNIT = const.nano * const.mega / const.centi   # e nm * MV/cm in eV
LN_NU = np.log(1e13)
H = np.array([1.67, 2.15])
P = np.array([0.8, 2.0])
GAMMA = DIPOLE_UNIT * P / KT
D_GAMMA = GAMMA[1] - GAMMA[0]
E_USE, E_CROSS = 1.0, (H[1] - H[0]) / (DIPOLE_UNIT * (P[1] - P[0]))
YEAR = const.Julian_year


def linear_law(E):
    """Log-rates with barriers linear in field."""
    return LN_NU - (H - DIPOLE_UNIT * P * E) / KT


def parabola_law(E):
    """Log-rates for equal parabolas with level minima at zero field."""
    return LN_NU - H * (1 - DIPOLE_UNIT * P * E / (2 * H))**2 / KT


EPS_OPTICAL = 2.0
ROOT_LOWERING = np.sqrt(const.e * 1e8 / (4 * np.pi * const.epsilon_0
                                         * EPS_OPTICAL))  # eV at 1 MV/cm


def root_law(E):
    """Damage rates with Schottky and Poole-Frenkel exponentials only."""
    slopes = np.array([1.0, 2.0]) * ROOT_LOWERING / KT
    return linear_law(E_CROSS)[0] + slopes * (np.sqrt(E) - np.sqrt(E_CROSS))


nodes, weights = np.polynomial.legendre.leggauss(100)
X, W = 20 * (nodes + 1), 20 * weights                 # scaled time, 0 to 40


def first_failure(ln_rates):
    """ln mean life and share of B, by quadrature over survival curves."""
    top = np.max(ln_rates)
    r = np.exp(ln_rates - top)
    survive_a, survive_b = np.exp(-r[0] * X), np.exp(-r[1] * X)
    mean = np.sum(W * survive_a * survive_b)
    share_b = np.sum(W * r[1] * survive_b * survive_a)
    return np.log(mean) - top, share_b


def parallel(E, law=linear_law):
    return first_failure(law(E))[0]


def chain(E, ln_reverse=None):
    """Backward equations: ln mean life and, without healing, time share of B."""
    ln_rates = linear_law(E)
    top = np.max(ln_rates)
    a, b = np.exp(ln_rates - top)
    back = 0.0 if ln_reverse is None else np.exp(ln_reverse(E) - top)
    times = np.linalg.solve(np.array([[a, -a], [-back, b + back]]), np.ones(2))
    return np.log(times[0]) - top, times[1] / times[0]


def sequence(E):
    return chain(E)[0]


def slope(f, E, h=0.002):
    return (f(E + h) - f(E - h)) / (2 * h)


def curvature(f, E, h=0.002):
    return (f(E + h) - 2 * f(E) + f(E - h)) / h**2


# Mean lives, slopes and curvatures against the derived formulas
for E in (1.0, 3.0, 3.6, 4.0, 4.7, 5.0):
    ln_k = linear_law(E)
    assert abs(parallel(E) + logsumexp(ln_k)) < 1e-10
    assert abs(sequence(E) - logsumexp(-ln_k)) < 1e-10
    for f, share, sign in ((parallel, first_failure(ln_k)[1], -1),
                           (sequence, chain(E)[1], 1)):
        mean_gamma = GAMMA[0] * (1 - share) + GAMMA[1] * share
        variance = share * (1 - share) * D_GAMMA**2
        assert abs(slope(f, E) + mean_gamma) < 1e-4
        assert abs(curvature(f, E) - sign * variance) < 1e-4

# Peak curvature and its full width at half height
PEAK = D_GAMMA**2 / 4
WIDTH = 4 * np.arccosh(np.sqrt(2)) / D_GAMMA
for f, sign in ((parallel, -1), (sequence, 1)):
    assert abs(curvature(f, E_CROSS) - sign * PEAK) < 1e-4
    for side in (-0.5, 0.5):
        assert abs(curvature(f, E_CROSS + side * WIDTH) - sign * PEAK / 2) < 1e-4

# Random sets of five processes, dipoles of both signs
rng = np.random.default_rng(7)
grid = np.linspace(0, 8, 81)
for _ in range(200):
    h_set, p_set = rng.uniform(1, 2.5, 5), rng.uniform(-1, 2.5, 5)
    ln_k = LN_NU - (h_set - DIPOLE_UNIT * np.outer(grid, p_set)) / KT
    assert np.max(np.diff(-logsumexp(ln_k, axis=1), 2)) < 1e-10
    assert np.min(np.diff(logsumexp(-ln_k, axis=1), 2)) > -1e-10

# Means of successive waiting times add for non-exponential laws too
scale_2, total = 0.6, 0.0
for t, w in zip(4 * (nodes + 1), 4 * weights):
    s, ws = t * (nodes + 1) / 2, t * weights / 2
    density_1 = 2 * s * np.exp(-s**2)
    total += w * (np.exp(-t**2)
                  + np.sum(ws * density_1 * np.exp(-((t - s) / scale_2)**3)))
assert abs(total - gamma_function(1.5) - scale_2 * gamma_function(4 / 3)) < 1e-8


def parallel_quantile(E, q, shapes):
    """ln time by which a fraction q failed, competing Weibull channels."""
    ln_k = linear_law(E)
    target = np.log(-np.log1p(-q))
    top = np.max(ln_k)
    return brentq(lambda x: logsumexp(shapes * (x + ln_k)) - target,
                  -top - 25, -top + 5, xtol=1e-13)


def sequence_quantile(E, q):
    """ln time by which a fraction q failed, two exponential steps."""
    ln_k = linear_law(E)
    slow = np.min(ln_k)
    excess = np.expm1(np.max(ln_k) - slow)

    def balance(x):
        t = np.exp(x)
        return np.exp(-t) * (1 + t * exprel(-excess * t)) - (1 - q)
    return brentq(balance, -12, 4, xtol=1e-13) - slow


fields = np.linspace(2, 6, 41)
for q in (0.001, 0.5, 0.999):
    for shapes in (np.array([1.0, 1.0]), np.array([0.8, 2.5]),
                   np.array([2.5, 0.8])):
        curve = [parallel_quantile(E, q, shapes) for E in fields]
        assert np.max(np.diff(curve, 2)) < 1e-10
    curve = [sequence_quantile(E, q) for E in fields]
    assert np.min(np.diff(curve, 2)) > -1e-10
median_seq = curvature(lambda E: sequence_quantile(E, 0.5), E_CROSS, 0.005)
median_par = curvature(lambda E: parallel_quantile(E, 0.5, np.ones(2)),
                       E_CROSS, 0.005)
assert median_seq > 0 > median_par

# Healing of the first step: formula and sign of curvature
H_REVERSE, P_REVERSE = 1.5, -0.8


def ln_reverse(E):
    return LN_NU - (H_REVERSE - DIPOLE_UNIT * P_REVERSE * E) / KT


def healing(E):
    return chain(E, ln_reverse)[0]


for E in np.linspace(1, 5, 17):
    a, b = linear_law(E)
    assert abs(healing(E) - logsumexp([-a, -b, ln_reverse(E) - a - b])) < 1e-8
    assert curvature(healing, E) > 0
healing_factor = np.exp(healing(E_USE) - sequence(E_USE))

# General log-rates: mean intrinsic curvature minus variance of slopes
for law in (linear_law, parabola_law, root_law):
    for E in (1.0, 3.0, 4.0, 5.0):
        share = first_failure(law(E))[1]
        own = -curvature(law, E)
        slopes = slope(law, E)
        expected = (own[0] * (1 - share) + own[1] * share
                    - share * (1 - share) * (slopes[1] - slopes[0])**2)
        assert abs(curvature(lambda f: parallel(f, law), E) - expected) < 1e-3
bent = [curvature(lambda f: parallel(f, parabola_law), E) for E in (1., 4.)]
root = [curvature(lambda f: parallel(f, root_law), E) for E in (1., 4.)]
assert bent[0] > 0 > bent[1] and root[0] > 0 > root[1]
bent_factor = np.exp(parallel(5.0, parabola_law) - parallel(5.0))

# Averages of lifetimes over unlike devices
SPREAD = 0.05
z, wz = np.polynomial.hermite_e.hermegauss(40)
wz = wz / np.sum(wz)


def spread_mean(E):
    return logsumexp([parallel(E * (1 + SPREAD * zi)) for zi in z], b=wz)


def mixed_devices(E):
    """ln mean life: half the devices have only A, half only B."""
    return logsumexp(-linear_law(E), b=[0.5, 0.5])


spread_curv = [curvature(spread_mean, E) for E in (1.0, 4.0)]
assert spread_curv[0] > 0 > spread_curv[1]
assert curvature(parallel, 1.0) < 0
mixed_curv = curvature(mixed_devices, E_CROSS)
assert mixed_curv > 0
spread_factor = np.exp(spread_mean(5.0) - parallel(5.0))


def extrapolate(f):
    """Straight line through ln life at 4 and 5 MV/cm, read at use field."""
    return f(4.0) + (f(5.0) - f(4.0)) * (E_USE - 4.0)


line_par, line_seq = extrapolate(parallel), extrapolate(sequence)
assert line_par > parallel(E_USE) and line_seq < sequence(E_USE)
against = np.exp(-2 * GAMMA[0] * E_USE)
barriers = H - DIPOLE_UNIT * P * 5.0
assert np.min(barriers) / KT > 10

print(f"temperature {TEMPERATURE:.0f} K, kT = {KT:.5f} eV")
print(f"attempt rate nu = {np.exp(LN_NU):.1e} 1/s")
for i, name in enumerate("AB"):
    print(f"{name}: H = {H[i]:.2f} eV, p = {P[i]:.1f} e nm, "
          f"gamma = {GAMMA[i]:.3f} cm/MV")
print(f"crossing field = {E_CROSS:.2f} MV/cm")
print(f"gamma difference = {D_GAMMA:.3f} cm/MV")
print(f"peak curvature size = {PEAK:.3f} (cm/MV)^2")
print(f"full width at half height = {WIDTH:.3f} MV/cm")
for E in (1.0, 3.0, 4.0, 5.0):
    a, b = np.exp(-linear_law(E))
    print(f"E = {E:.0f} MV/cm: tau_A = {a:.3e} s, tau_B = {b:.3e} s")
    for name, f, share in (("parallel", parallel,
                            first_failure(linear_law(E))[1]),
                           ("sequence", sequence, chain(E)[1])):
        print(f"  {name}: life {np.exp(f(E)):.3e} s, share B {share:.3e}")
        print(f"    slope {slope(f, E):.3f} cm/MV, "
              f"curvature {curvature(f, E):+.5f} (cm/MV)^2")
for name, f, line in (("parallel", parallel, line_par),
                      ("sequence", sequence, line_seq)):
    print(f"{name} at 1 MV/cm: true {np.exp(f(E_USE)) / YEAR:.3e} yr, "
          f"line {np.exp(line) / YEAR:.3e} yr")
    print(f"  line/true = {np.exp(line - f(E_USE)):.3e}")
print(f"median curvature at 4 MV/cm: parallel {median_par:+.3f}, "
      f"sequence {median_seq:+.3f} (cm/MV)^2")
print("NEGLECTED EFFECTS; curvatures in (cm/MV)^2 at 1 and 4 MV/cm")
print(f"parallel, two-parabola barriers: {bent[0]:+.4f}, {bent[1]:+.4f}")
print(f"  life factor at 5 MV/cm = {bent_factor:.2f}")
print(f"parallel, root-field laws: {root[0]:+.4f}, {root[1]:+.4f}")
print(f"  optical permittivity {EPS_OPTICAL:.1f}, Schottky lowering at "
      f"4 MV/cm = {2 * ROOT_LOWERING:.3f} eV")
print(f"parallel, mean over {100 * SPREAD:.0f} % field spread: "
      f"{spread_curv[0]:+.4f}, {spread_curv[1]:+.4f}")
print(f"  mean-life factor at 5 MV/cm = {spread_factor:.2f}")
print(f"half A-only, half B-only devices, 4 MV/cm: {mixed_curv:+.3f}")
print(f"healing: H = {H_REVERSE:.2f} eV, p = {P_REVERSE:.1f} e nm")
print(f"  sequence life factor at 1 MV/cm = {healing_factor:.3f}")
print(f"A sites against field, relative rate at 1 MV/cm = {against:.4f}")
print(f"smallest barrier at 5 MV/cm = {np.min(barriers):.2f} eV "
      f"= {np.min(barriers) / KT:.1f} kT")
print("done: every assertion held")
```

Output:

```
temperature 400 K, kT = 0.03447 eV
attempt rate nu = 1.0e+13 1/s
A: H = 1.67 eV, p = 0.8 e nm, gamma = 2.321 cm/MV
B: H = 2.15 eV, p = 2.0 e nm, gamma = 5.802 cm/MV
crossing field = 4.00 MV/cm
gamma difference = 3.481 cm/MV
peak curvature size = 3.030 (cm/MV)^2
full width at half height = 1.013 MV/cm
E = 1 MV/cm: tau_A = 1.079e+07 s, tau_B = 3.706e+11 s
  parallel: life 1.079e+07 s, share B 2.912e-05
    slope -2.321 cm/MV, curvature -0.00035 (cm/MV)^2
  sequence: life 3.706e+11 s, share B 1.000e+00
    slope -5.802 cm/MV, curvature +0.00035 (cm/MV)^2
E = 3 MV/cm: tau_A = 1.040e+05 s, tau_B = 3.382e+06 s
  parallel: life 1.009e+05 s, share B 2.985e-02
    slope -2.425 cm/MV, curvature -0.35095 (cm/MV)^2
  sequence: life 3.486e+06 s, share B 9.702e-01
    slope -5.698 cm/MV, curvature +0.35095 (cm/MV)^2
E = 4 MV/cm: tau_A = 1.022e+04 s, tau_B = 1.022e+04 s
  parallel: life 5.108e+03 s, share B 5.000e-01
    slope -4.062 cm/MV, curvature -3.02995 (cm/MV)^2
  sequence: life 2.043e+04 s, share B 5.000e-01
    slope -4.062 cm/MV, curvature +3.02995 (cm/MV)^2
E = 5 MV/cm: tau_A = 1.003e+03 s, tau_B = 3.086e+01 s
  parallel: life 2.994e+01 s, share B 9.702e-01
    slope -5.698 cm/MV, curvature -0.35095 (cm/MV)^2
  sequence: life 1.034e+03 s, share B 2.985e-02
    slope -2.425 cm/MV, curvature +0.35095 (cm/MV)^2
parallel at 1 MV/cm: true 3.420e-01 yr, line 8.038e+02 yr
  line/true = 2.351e+03
sequence at 1 MV/cm: true 1.174e+04 yr, line 4.996e+00 yr
  line/true = 4.254e-04
median curvature at 4 MV/cm: parallel -3.030, sequence +1.695 (cm/MV)^2
NEGLECTED EFFECTS; curvatures in (cm/MV)^2 at 1 and 4 MV/cm
parallel, two-parabola barriers: +0.0553, -0.8023
  life factor at 5 MV/cm = 20.77
parallel, root-field laws: +1.9406, -0.5819
  optical permittivity 2.0, Schottky lowering at 4 MV/cm = 0.537 eV
parallel, mean over 5 % field spread: +0.0131, -2.0304
  mean-life factor at 5 MV/cm = 2.59
half A-only, half B-only devices, 4 MV/cm: +3.030
healing: H = 1.50 eV, p = -0.8 e nm
  sequence life factor at 1 MV/cm = 2.337
A sites against field, relative rate at 1 MV/cm = 0.0096
smallest barrier at 5 MV/cm = 1.15 eV = 33.4 kT
done: every assertion held
```
